# Layer fields in a short-circuited polar superlattice

## Theorem

A stack repeats two insulating layers, a and b, along \(+z\). Their thicknesses are \(l_a,l_b\), their permittivities \(\varepsilon_a,\varepsilon_b>0\), and their polarizations at zero macroscopic field \(P_a,P_b\). Write \(\Delta P=P_b-P_a\). If there is no free charge and the electrostatic potential returns to the same value after each period, then

\[
E_a=\frac{\Delta P\,l_b}{\varepsilon_a l_b+\varepsilon_b l_a},\qquad
E_b=-\frac{\Delta P\,l_a}{\varepsilon_a l_b+\varepsilon_b l_a}.
\]

For \(\Delta P\neq0\) the fields have opposite directions. Their magnitudes obey \(|E_a|/|E_b|=l_b/l_a\), so they are equal only when the thicknesses are equal.

**Assumptions.** Each layer is uniform and responds linearly. Fields and polarizations are macroscopic averages, positive along \(+z\). \(P_a\) and \(P_b\) belong to the layers as they sit in the stack, so they include the piezoelectric part due to in-plane strain. They are measured from a common reference, as explained below.

Continuity of displacement gives one equation for two unknown fields. The short circuit supplies the second.

## Two lemmas and the proof

**Lemma 1.** Without free charge, \(D=\varepsilon_0E+P_{\rm tot}\) is the same everywhere in the stack.

*Proof.* Gauss's law in one dimension is \(\varepsilon_0\,dE/dz=\rho\). The only charge is bound charge, \(\rho=-dP_{\rm tot}/dz\). Moving this term to the left gives \(d(\varepsilon_0E+P_{\rm tot})/dz=0\). This holds through the interfaces too, where the rapid change of \(P_{\rm tot}\) is the interface charge. ∎

**Lemma 2.** In layer \(i\), \(D=\varepsilon_iE_i+P_i\).

*Proof.* Linear response about zero field means \(P_{\rm tot}=P_i+\chi_i\varepsilon_0E_i\), with \(\chi_i\) the susceptibility. Adding \(\varepsilon_0E_i\) gives \(D=\varepsilon_0(1+\chi_i)E_i+P_i\), and \(\varepsilon_i=\varepsilon_0(1+\chi_i)\). The induced polarization is now inside \(\varepsilon_i\), so it must not be included again in \(P_i\). ∎

*Proof of the theorem.* I allow a general value \(V\) for the sum of field times thickness over one period. The ideal short circuit is \(V=0\). Equating \(D\) in the two layers, and writing the potential condition, gives

\[
\varepsilon_aE_a-\varepsilon_bE_b=\Delta P,\qquad l_aE_a+l_bE_b=V.
\]

To eliminate \(E_b\), multiply the first equation by \(l_b\), the second by \(\varepsilon_b\), and add. The terms \(\mp\varepsilon_bl_bE_b\) cancel:

\[
(\varepsilon_al_b+\varepsilon_bl_a)E_a=\Delta P\,l_b+\varepsilon_bV.
\]

To eliminate \(E_a\), multiply the first by \(-l_a\), the second by \(\varepsilon_a\), and add. The terms \(\mp\varepsilon_al_aE_a\) cancel:

\[
(\varepsilon_al_b+\varepsilon_bl_a)E_b=-\Delta P\,l_a+\varepsilon_aV.
\]

The common factor is positive, so division is allowed and the solution is unique. Setting \(V=0\) gives the theorem. ∎

**Remark: the displacement is not generally zero.** Insert \(E_i=(D-P_i)/\varepsilon_i\) into \(l_aE_a+l_bE_b=0\) and collect \(D\):

\[
D=\frac{P_al_a/\varepsilon_a+P_bl_b/\varepsilon_b}{l_a/\varepsilon_a+l_b/\varepsilon_b}.
\]

Thus \(D\) is an average of the two polarizations with weights \(l_i/\varepsilon_i\). It lies between them, which is why \(D-P_a\) and \(D-P_b\) have opposite signs. Adding one constant to both polarizations shifts \(D\) by that constant and leaves the fields unchanged. If \(D=0\) were imposed instead, the fields would be \(-P_i/\varepsilon_i\), and two polarizations of the same sign would give fields in the same direction.

## Physical meaning and limits

The zero-field polarizations leave a charge per area \(P_a-P_b=-\Delta P\) at each a-to-b interface and \(+\Delta P\) at each b-to-a interface. Both layers connect these two kinds of interface. At \(V=0\) the potential drop across either layer has magnitude

\[
U=|E_a|l_a=\frac{|\Delta P|\,l_al_b}{\varepsilon_al_b+\varepsilon_bl_a}
=\frac{|\Delta P|}{\varepsilon_a/l_a+\varepsilon_b/l_b},
\]

where the last step divides numerator and denominator by \(l_al_b\). The denominator is the sum of two capacitances per area: the layers act as capacitors in parallel, sharing the interface charge.

For \(l_b\gg l_a\), the term \(\varepsilon_bl_a\) can be dropped beside \(\varepsilon_al_b\). Then \(E_a\to\Delta P/\varepsilon_a\) and \(E_b\to0\): the thin layer carries nearly the whole field. Exchanging the layers gives \(E_b\to-\Delta P/\varepsilon_b\) and \(E_a\to0\).

If both thicknesses are multiplied by \(s\), the fields stay fixed but \(U\) grows as \(s\). The insulating assumption must therefore fail at some period. Suppose the well a has gap \(E_g\), and at both interfaces the conduction edge of b lies above that of a and its valence edge below. Band edges are linear within each layer, so their extremes lie at interfaces, on the well side. The lowest conduction edge and highest valence edge are then at opposite ends of the well, separated by \(E_g-eU\). Without confinement energies, interband charge transfer becomes energetically possible at \(eU=E_g\).

## Departures from the ideal short circuit

**Lemma 3.** Interface dipole steps that do not cancel, or a potential difference left across the stack by its contacts, can produce a nonzero \(V\).

*Proof.* Let a narrow region at an interface carry an excess polarization \(p(z)\). There \(E=(D-P_i-p)/\varepsilon_i\). Integrating the full field over a period gives \(l_aE_a+l_bE_b-S\), where \(S=\int p\,dz/\varepsilon_i\), summed over both interfaces. A periodic potential makes this zero, so \(V=S\). Equal and opposite dipole steps cancel, but the two interfaces of a polar stack need not be equivalent.

For contacts, joining two metals by a wire equalizes their electrochemical potentials, not the electrostatic potentials beside the stack. If \(\Phi=\int E\,dz\) is left across \(N\) identical periods, uniform \(D\) makes their layer fields equal, and each period receives \(\Phi/N\). If the stack ends with an extra layer, the integral of the field over that layer must first be subtracted from \(\Phi\). Even \(\Phi=0\) then generally leaves a nonzero \(V\) in each period. ∎

**Lemma 4.** Let a neutral period also contain free charge, with total positive part \(\sigma\) per area. At fixed \(V\), the field at any point changes by at most \(\sigma/\varepsilon\), with \(\varepsilon\) the local permittivity.

*Proof.* The change of displacement is \(\delta D(z)=c+S_f(z)\), where \(S_f\) is the accumulated free charge and \(c\) a constant. Between any two points \(S_f\) can rise by at most \(\sigma\), and neutrality limits its fall to the same amount. Fixed \(V\) requires \(\int\delta D/\varepsilon\,dz=0\), so zero lies between the least and greatest values of \(\delta D\). Hence \(|\delta D|\le\sigma\), and \(\delta E=\delta D/\varepsilon\). ∎

**Lemma 5.** If the layers are held in plane but free to strain along \(z\), each constant-strain permittivity is replaced by \(\varepsilon_i+e_i^2/C_i\), where \(e_i\) is the piezoelectric constant and \(C_i\) the stiffness along \(z\).

*Proof.* Let \(\eta_i\) be the strain induced by the field. Zero stress along \(z\) reads \(C_i\eta_i-e_iE_i=0\), so \(\eta_i=e_iE_i/C_i\). The displacement is \(D=\varepsilon_iE_i+e_i\eta_i+P_i\). Substitution gives \(D=(\varepsilon_i+e_i^2/C_i)E_i+P_i\). This is linear elasticity and neglects the small change of thickness. The correction must be omitted if the quoted permittivity already allows this strain. ∎

## A microscopic check

Lemma 2 can be tested on explicit charges. Take units with \(\varepsilon_0=1\). A cell of length \(c\) holds a fixed sheet of charge \(-q\) and, at distance \(u\) to its right, a sheet \(+q\) on a spring of constant \(k\) and rest distance \(u_0\).

Let \(g\) be the field outside the dipole. Inside it the field is \(g-q\), so the movable sheet feels the average, \(g-q/2\). Force balance and the cell-averaged field are

\[
u=u_0+\frac qk\left(g-\frac q2\right),\qquad E=g-\frac{qu}{c}.
\]

Since \(qu/c\) is the polarization, \(D=E+qu/c=g\).

For a, choose \(c=1\), \(q=0.5\), \(k=0.5\), \(u_0=0.35\). Then \(u=0.1+g\) and \(E=0.5g-0.05\), or \(D=2E+0.1\). For b, choose \(c=1.2\), \(q=0.6\), \(k=0.45\), \(u_0=0.60\). Then \(u=0.2+\tfrac43g\) and \(E=g/3-0.1\), or \(D=3E+0.3\). The bulk cells thus supply \(P_a=0.1\), \(P_b=0.3\), \(\varepsilon_a=2\), \(\varepsilon_b=3\).

With four a cells and seven b cells, \(l_a=4\) and \(l_b=8.4\). The theorem predicts

\[
E_a=\frac{0.2\times8.4}{2\times8.4+3\times4}=0.05833,\qquad
E_b=-\frac{0.2\times4}{28.8}=-0.02778.
\]

Direct summation of the sheet fields agreed to \(1.6\times10^{-15}\), the largest difference over one and three periods, each with \(V=0\) and \(V=0.08\) per period. The force on a sheet involves a local field different from \(E\), but the macroscopic law still holds in this model.

## Obtaining the polarization mismatch

Formal bulk polarization is defined modulo \(e/A\), where \(A\) is the in-plane cell area. A coherent stack has one common \(A\). The branches must be chosen by following the charge continuously across the actual interface. Moving one polarization by \(e/A\) describes an extra elementary charge per interface cell, not the same interface.

If tabulated values are differences from reference structures, write \(P_i=P_i^{\rm ref}+P_i^{\rm eff}\). Then

\[
\Delta P=(P_b^{\rm eff}-P_a^{\rm eff})+(P_b^{\rm ref}-P_a^{\rm ref}).
\]

The second bracket may be dropped only when the references have equal formal polarization at the shared in-plane dimensions.

The theorem can also be read backwards. Inverting \(E_a\) at \(V=0\) gives

\[
\frac1{E_a}=\frac{\varepsilon_a}{\Delta P}+\frac{\varepsilon_b}{\Delta P}\frac{l_a}{l_b}.
\]

A set of computed superlattices with different \(l_a/l_b\) yields an intercept and a slope. Multiplying both permittivities and \(\Delta P\) by the same factor changes neither, so these fields cannot give all three quantities. One must be found separately. The treatment of ions must also match: a calculation with fixed ions needs the electronic permittivity and the zero-field polarization of that fixed geometry.

## Worked example: a nitride well

Take \(l_a=3\) nm and \(l_b=6\) nm, relative permittivities 10.4 and 9.9, and \(P_a=-3.40\), \(P_b=-5.60\) µC/cm². These rounded model parameters lie in the rough regime of a GaN well and Al₀.₃Ga₀.₇N barrier grown coherently on GaN. The mismatch is

\[
\Delta P=-5.60-(-3.40)=-2.20\ \text{µC/cm}^2,
\]

equivalent to \(1.37\times10^{13}\) elementary charges per cm². In SI units it is \(-0.0220\) C/m². The denominator contains \(10.4\times6+9.9\times3=92.1\) nm, so

\[
E_a=\frac{-0.0220\times6}{\varepsilon_0\times92.1}=-1.62\ \text{MV/cm},
\]

where the nanometres cancel. The barrier field follows from the thickness ratio: \(E_b=-E_al_a/l_b=+0.81\) MV/cm. In other units the well field is \(-0.162\) V/nm, and \(U=0.162\times3=0.49\) V. A numerical solution of Poisson's equation for the same layers gives the same fields.

The displacement is \(D=-4.89\) µC/cm², between the two polarizations. An indefinitely thick barrier, at fixed material parameters, would raise the well field to \(-2.39\) MV/cm.

For \(l_a=3\) nm and barriers of 3, 6, 9 and 12 nm, the Poisson fields give an intercept \(-0.419\) and slope \(-0.398\) cm/MV. Their ratio, slope over intercept, is 0.95, which is \(\varepsilon_b/\varepsilon_a\). At \(l_a/l_b=0.5\) the line gives \(1/E_a=-0.618\) cm/MV, again \(E_a=-1.62\) MV/cm.

**Size of the neglected effects.** Each percentage below is relative to the ideal value of the same quantity, with the other parameters fixed.

- A residual \(V=0.05\) V, as from 1 V across 20 periods, changes the fields to \(-1.565\) and \(+0.866\) MV/cm. The well field weakens by 3.3 %, while the barrier field grows by about 7 %.
- Donors spread uniformly through both layers at \(10^{17}\) cm⁻³ supply \(9\times10^{10}\) electrons per cm² in each period. With all of them at the a-to-b interface, towards which the well field drives electrons, the largest well-field change is 0.5 %.
- Free strain along \(z\), with \(e_a,e_b=0.70,0.90\) C/m² and \(C_a,C_b=400,390\) GPa, weakens the field by 1.6 %. The well strain is \(-2.8\times10^{-4}\).
- Grading both interfaces with a hyperbolic-tangent length of 0.25 nm, with polarization and permittivity taken linear in composition (the bowing of the real alloy polarization would add an interface dipole as in Lemma 3 and is not included), changes the central well field by 0.2 %.
- An assumed difference of 1 µC/(m² K) between the pyroelectric coefficients changes \(\Delta P\), and hence both fields, by 0.45 % over 100 K.

For a well gap of 3.4 eV, the separation of the band extremes is \(3.40-0.49=2.91\) eV. With electron and hole masses of 0.2 and 1.0 free-electron masses, the estimated thermal pair density at 300 K is about \(2\times10^{-12}\) cm⁻², negligible beside the bound charge. This uses the separation without confinement energies, so it is an upper estimate; confinement in a 3 nm well lowers it by orders of magnitude. At fixed thickness ratio, the gap is reached when both layers are 7.0 times thicker: 21 nm and 42 nm. This is an estimate, since confinement raises the separation while impurities or contacts may supply charge earlier. It also assumes that the layers stay coherently strained. At such thicknesses the strain may relax, which would change the polarizations. Even with 3 nm and 6 nm layers, a stack of many periods is under net tension on GaN and may relax or crack as its total thickness grows.

The well field is 0.54 of an assumed rough bulk breakdown field of 3 MV/cm. That comparison gives a scale, not a guarantee of reliability in a nanometre layer.

A branch error is far larger than these corrections. For an in-plane lattice constant of 0.319 nm, the quantum is 182 µC/cm², and one wrong quantum changes the calculated well field by 134 MV/cm.

**Comparison with a real device.** The thicknesses and composition are reasonable for a nitride quantum-well stack, but the parameters are not a first-principles result for this alloy. A 10 % error in \(\Delta P\) changes both fields by 10 %. A light emitter in operation also breaks the assumption of no free charge. For \(10^{12}\) cm⁻² electrons and as many holes per period, Lemma 4 bounds the well-field change at fixed \(V\) by

\[
\frac{\sigma/\varepsilon_a}{|E_a|}
=\frac{10^{12}}{1.37\times10^{13}}\times\frac{2.39}{1.62}\approx0.11.
\]

The bound grows in proportion to the carrier density, so at several times \(10^{12}\) cm⁻² screening is no longer a small correction. At \(10^{12}\) cm⁻² the change is at most about 11 %. A junction field or applied bias adds its own \(V\), which can be entered in the general formulas where the layers contain no free or dopant charge. In a doped stack depleted of its carriers, the dopant charge makes \(D\) vary with position and \(V\) differ from period to period, so Poisson's equation must be solved for the whole stack. The values behind this example are collected in the numerical output.

## Calculated quantities

```
Sheet model bulk P_a, P_b: 0.1000, 0.3000 (dimensionless)
Sheet model eps_a, eps_b: 2.0000, 3.0000 (dimensionless)
Sheet model E_a, E_b at V=0: 0.05833, -0.02778 (dimensionless)
Sheet model largest field error: 1.6e-15 (dimensionless)
Well thickness l_a: 3.0 nm
Barrier thickness l_b: 6.0 nm
Relative permittivities a, b: 10.4, 9.9
Polarizations P_a, P_b: -3.40, -5.60 uC/cm2
Mismatch P_b-P_a: -2.20 uC/cm2
Mismatch as carrier density: 1.373e+13 cm^-2
Well field E_a: -1.619 MV/cm
Barrier field E_b: 0.809 MV/cm
Well field E_a, converted: -0.1619 V/nm
Poisson well field: -1.619 MV/cm
Poisson barrier field: 0.809 MV/cm
Potential drop magnitude in each layer: 0.486 V
Common displacement D: -4.891 uC/cm2
Well field for very thick barrier: -2.389 MV/cm
Series slope eps_b/dP: -0.3984 cm/MV
Series intercept eps_a/dP: -0.4186 cm/MV
Assumed residual V per period: 0.050 V
Fields with residual V, a and b: -1.565, 0.866 MV/cm
Well-field change from residual V: 3.32 %
Assumed donor density: 1.0e+17 cm^-3
Largest well-field change from doping: 0.49 %
Assumed piezo constants e33 a, b: 0.70, 0.90 C/m2
Assumed stiffness C33 a, b: 400, 390 GPa
Well-field change from free strain: 1.64 %
Out-of-plane strain in well: -2.79e-04
Assumed tanh grading length: 0.25 nm
Central well-field change from grading: 0.200 %
Assumed pyroelectric difference: 1.0 uC/(m2 K)
Assumed temperature change: 100 K
Field change from temperature: 0.45 %
Assumed well band gap: 3.40 eV
Smallest indirect gap without confinement: 2.914 eV
Assumed masses, electron and hole: 0.2, 1.0 m_e
Thermal pair density at 300 K: 1.6e-12 cm^-2
Assumed rough breakdown field: 3.0 MV/cm
Well field / breakdown field: 0.54
Thickness scale where drop equals gap: 7.00
Critical l_a, l_b: 21.0, 42.0 nm
Assumed in-plane lattice constant: 0.319 nm
Polarization quantum: 181.8 uC/cm2
Well-field error from one wrong quantum: 133.8 MV/cm
```
